# Strain weighting in variable-cell paths: what changes and what does not: a program that tests the result

```python
"""
Result under test: in a variable-cell path metric ds^2 = dQ^2 + J^2 d(eta)^2,
changing the strain weight J generally changes the minimum-energy path, but not
the stationary points, their Morse indices or the minimax barrier between minima.
The minimum into which a given saddle drains may, however, depend on the weight.

Model energy of one cell, in eV:
  E = -A Q^2/2 + B Q^4/4 + K eta^2/2 - g eta Q^2 - f Q
Q   : norm of the displacement of four oxygens (nm), each moving by Q/2
eta : strain;  K : elastic modulus times cell volume (eV)
f   : force of the electric field on Q (eV/nm)
J   : length that converts strain to distance (nm)
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.ndimage import label

e = const.e
A, B, g = 160.0, 17000.0, 330.0          # eV/nm^2, eV/nm^4, eV/nm^2
modulus_GPa, volume, atoms = 200.0, 0.134, 12
charge, field_MVcm = 2.5, 1.0            # effective charge per oxygen (e)
K = modulus_GPa * 1e9 * volume * 1e-27 / e
J_usual = volume ** (1 / 3) * atoms ** (1 / 6)
f_field = 2 * charge * field_MVcm * 0.1  # 1 MV/cm = 0.1 V/nm
weights = [J_usual / 3, J_usual, 3 * J_usual]
Q_half = 0.05


def energy(y, f):
    Q, eta = y
    return (-A * Q**2 / 2 + B * Q**4 / 4 + K * eta**2 / 2
            - g * eta * Q**2 - f * Q)


def gradient(y, f):
    Q, eta = y
    return np.array([-A * Q + B * Q**3 - 2 * g * eta * Q - f,
                     K * eta - g * Q**2])


def hessian(y):
    Q, eta = y
    return np.array([[-A + 3 * B * Q**2 - 2 * g * eta, -2 * g * Q],
                     [-2 * g * Q, K]])


def stationary(guess, f):
    y = np.array(guess, float)
    for _ in range(50):
        y = y - np.linalg.solve(hessian(y), gradient(y, f))
    assert np.max(np.abs(gradient(y, f))) < 1e-10
    return y


def descend(J, f, side, stops, stretch=0.0):
    """Steepest descent from the saddle after a kick in Q alone.
    Returns the end point and the strain where Q passes each stop.
    A nonzero stretch makes the metric depend on position."""
    start = stationary((0, 0), f) + np.array([side * 1e-7, 0.0])

    def velocity(t, y):
        slope = gradient(y, f)
        local_J = J * np.exp(stretch * y[1])
        return [-slope[0], -slope[1] / local_J**2]

    events = [lambda t, y, q=q: y[0] - q for q in stops]
    run = solve_ivp(velocity, (0, 1.5), start, method="DOP853",
                    rtol=1e-10, atol=1e-14, events=events)
    assert run.success
    return run.y[:, -1], [hit[0][1] for hit in run.y_events]


def relax_string(grad_function, path, J, steps=2000):
    """Relax a chain of images between fixed minima; no saddle is supplied."""
    path = path.copy()
    scale = np.array([[1.0], [J]])
    dt = 0.4 / (400 + K / J**2)
    even = np.linspace(0, 1, path.shape[1])
    for _ in range(steps):
        move = dt * grad_function(path) / scale**2
        path[:, 1:-1] -= move[:, 1:-1]
        pieces = np.sqrt(np.sum(np.diff(path * scale, axis=1)**2, axis=0))
        arc = np.concatenate([[0], np.cumsum(pieces)])
        arc /= arc[-1]
        path = np.array([np.interp(even, arc, row) for row in path])
    return path


def flood_level(grid_energy, start, end):
    """Lowest level at which two grid points join; uses no metric."""
    low = max(grid_energy[start], grid_energy[end])
    high = grid_energy.max()
    for _ in range(30):
        middle = (low + high) / 2
        pools = label(grid_energy <= middle)[0]
        if pools[start] > 0 and pools[start] == pools[end]:
            high = middle
        else:
            low = middle
    return high


def nearest(axis_1, axis_2, point):
    return (int(np.argmin(np.abs(axis_1 - point[0]))),
            int(np.argmin(np.abs(axis_2 - point[1]))))


# Number of negative modes is the same in any positive definite metric.
rng = np.random.default_rng(4)
for _ in range(200):
    H = rng.normal(size=(6, 6))
    H = H + H.T
    M = rng.normal(size=(6, 6))
    G = M @ M.T + 0.1 * np.eye(6)
    assert np.sum(eigh(H, G, eigvals_only=True) < 0) == \
        np.sum(np.linalg.eigvalsh(H) < 0)

# Closed forms at zero field against a metric-free flood of the landscape.
B_relaxed = B - 2 * g**2 / K
Q_min = np.sqrt(A / B_relaxed)
eta_min = g * Q_min**2 / K
barrier_zero = A**2 / (4 * B_relaxed)
Q_axis = np.linspace(-0.13, 0.13, 521)
eta_axis = np.linspace(-0.01, 0.04, 251)
mesh = np.meshgrid(Q_axis, eta_axis, indexing="ij")
flood, minima, saddles = {}, {}, {}
for f in (0.0, f_field):
    left = stationary((-0.1, 0.02), f)
    right = stationary((0.1, 0.02), f)
    minima[f], saddles[f] = (left, right), stationary((0, 0), f)
    assert np.all(np.linalg.eigvalsh(hessian(left)) > 0)
    assert np.all(np.linalg.eigvalsh(hessian(right)) > 0)
    flood[f] = flood_level(energy(mesh, f), nearest(Q_axis, eta_axis, left),
                           nearest(Q_axis, eta_axis, right)) - energy(left, f)
assert np.allclose(minima[0.0][1], [Q_min, eta_min], atol=1e-10)
assert abs(flood[0.0] - barrier_zero) < 1e-4      # grid spacing error
saddle = saddles[f_field]
barrier_field = energy(saddle, f_field) - energy(minima[f_field][0], f_field)
assert abs(flood[f_field] - barrier_field) < 1e-4

# Paths for three strain weights.
rows = []
for J in weights:
    end, (eta_near, eta_half) = descend(J, 0.0, 1, [0.003, Q_half])
    assert np.allclose(end, [Q_min, eta_min], atol=1e-7)
    curvature = g / (K + 2 * A * J**2)
    assert abs(eta_near / 0.003**2 / curvature - 1) < 0.01
    assert 0 < eta_half < g * Q_half**2 / K
    excess = (energy((Q_half, eta_half), 0.0)
              - energy((Q_half, g * Q_half**2 / K), 0.0))

    # Saddle tangent in the field: eigenproblem against followed descent lines.
    modes, vectors = eigh(hessian(saddle), np.diag([1, J**2]))
    assert modes[0] < 0 < modes[1]
    tangent = vectors[1, 0] / vectors[0, 0]
    formula = 2 * g * saddle[0] / (K - modes[0] * J**2)
    assert abs(formula / tangent - 1) < 1e-8
    end_r, (eta_r, eta_half_field) = descend(
        J, f_field, 1, [saddle[0] + 1e-4, Q_half])
    end_l, (eta_l,) = descend(J, f_field, -1, [saddle[0] - 1e-4])
    assert abs((eta_r - eta_l) / 2e-4 / tangent - 1) < 0.02
    assert np.allclose(end_l, minima[f_field][0], atol=1e-7)
    assert np.allclose(end_r, minima[f_field][1], atol=1e-7)

    # A string started from a straight line must find the same barrier.
    share = np.linspace(0, 1, 121)
    left, right = minima[f_field]
    straight = left[:, None] + (right - left)[:, None] * share
    path = relax_string(lambda y: gradient(y, f_field), straight, J)
    profile = CubicSpline(share, energy(path, f_field))
    barrier_string = profile(np.linspace(0, 1, 20001)).max() \
        - energy(left, f_field)
    assert abs(barrier_string - barrier_field) < 1e-4
    i = int(np.argmax(path[0] > Q_half))
    part = (Q_half - path[0, i - 1]) / (path[0, i] - path[0, i - 1])
    eta_string = path[1, i - 1] + part * (path[1, i] - path[1, i - 1])
    assert abs(eta_string - eta_half_field) < 3e-4  # linear interpolation
    rows.append((J, curvature, eta_half, excess, modes[0], tangent,
                 barrier_string))
assert rows[0][2] > 1.3 * rows[1][2] > 1.3 * 1.3 * rows[2][2]

# A metric that varies with position still leads to the same minimum.
end, _ = descend(J_usual, 0.0, 1, [], stretch=20.0)
assert np.allclose(end, [Q_min, eta_min], atol=1e-7)

# Coupling eta^2 Q^2 leaves zero stress at eta = 0: bowed strings must all
# relax to the same strain-free path.
coupling = 5000.0
largest_strain = 0.0
for J in weights:
    share = np.linspace(0, 1, 121)
    bowed = np.array([np.sqrt(A / B) * (2 * share - 1),
                      0.01 * np.sin(np.pi * share)])
    bowed[1, -1] = 0.0
    path = relax_string(lambda y: np.array([
        -A * y[0] + B * y[0]**3 + coupling * y[1]**2 * y[0],
        K * y[1] + coupling * y[1] * y[0]**2]), bowed, J)
    largest_strain = max(largest_strain, np.max(np.abs(path[1])))
assert largest_strain < 1e-8


# Branching landscape: one saddle drains into different wells.
def branching_energy(x, y):
    s, d = x + y, x - y
    return (s**2 - 1)**2 + (s + 0.5) * d**2 + d**4


def branching_gradient(x, y):
    s, d = x + y, x - y
    by_s = 4 * s * (s**2 - 1) + d**2
    by_d = 2 * (s + 0.5) * d + 4 * d**3
    return np.array([by_s + by_d, by_s - by_d])


wells = []
for weight in (2.0, 0.5):
    run = solve_ivp(lambda t, y: -branching_gradient(*y) / [1.0, weight],
                    (0, 60), [-1e-4, -1e-4], rtol=1e-9, atol=1e-12)
    well = run.y[:, -1]
    assert np.max(np.abs(branching_gradient(*well))) < 1e-5
    wells.append(well)
well_d = [w[0] - w[1] for w in wells]
assert well_d[0] < -0.3 and well_d[1] > 0.3
axis = np.linspace(-1.2, 1.2, 241)
table = branching_energy(*np.meshgrid(axis, axis, indexing="ij"))
upper = nearest(axis, axis, (0.5, 0.5))
branch_barriers = [flood_level(table, upper, nearest(axis, axis, w))
                   - branching_energy(0.5, 0.5) for w in wells]
saddle_height = branching_energy(0, 0) - branching_energy(0.5, 0.5)
assert all(abs(b - saddle_height) < 2e-3 for b in branch_barriers)

# Sizes of effects outside the model.
temperature = 358.0
kT = const.k * temperature / e
strain_spread = np.sqrt(kT / K)
omega = np.sqrt(A * e / 1e-18 / (15.999 * const.atomic_mass))
T_cross = const.hbar * omega / (2 * np.pi * const.k)
f_switch = 2 / (3 * np.sqrt(3)) * A * Q_min
for factor, expected in ((0.99, 3), (1.01, 1)):
    roots = np.roots([B_relaxed, 0, -A, -factor * f_switch])
    assert np.sum(np.abs(roots.imag) < 1e-9) == expected
switch_MVcm = f_switch / (2 * charge) * 10
polarization = 2 * charge * e * Q_min * 1e-9 / (volume * 1e-27)
screening, thickness, breakdown_MVcm = 0.01, 10.0, 5.0
depolarizing = 2 * screening / thickness * polarization / const.epsilon_0 / 1e8
grain_cells = np.pi / 6 * 10.0**3 / volume
barrier_clamped = A**2 / (4 * B)
clamped_scan = energy((np.linspace(0, 0.13, 130001), 0.0), 0.0)
assert abs(-clamped_scan.min() - barrier_clamped) < 1e-7

print(f"A = {A:.0f} eV/nm^2, B = {B:.0f} eV/nm^4, g = {g:.0f} eV/nm^2")
print(f"modulus = {modulus_GPa:.0f} GPa, cell volume = {volume:.3f} nm^3")
print(f"atoms per cell = {atoms}, K = {K:.2f} eV")
print(f"effective oxygen charge = {charge:.1f} e")
print(f"usual strain length J = {J_usual:.4f} nm")
print(f"zero field: Q at minimum = {Q_min:.5f} nm")
print(f"zero field: displacement per oxygen = {Q_min / 2:.5f} nm")
print(f"zero field: strain at minimum = {100 * eta_min:.3f} %")
print(f"polarization at minimum = {100 * polarization:.1f} uC/cm2")
print(f"zero-field barrier, formula = {barrier_zero:.5f} eV per cell")
print(f"zero-field barrier, flooding = {flood[0.0]:.5f} eV per cell")
print(f"applied field = {field_MVcm:.1f} MV/cm, f = {f_field:.2f} eV/nm")
print(f"saddle in field: Q = {saddle[0]:.6f} nm, strain = {saddle[1]:.3e}")
print(f"barrier in field, saddle = {barrier_field:.5f} eV per cell")
print(f"barrier in field, flooding = {flood[f_field]:.5f} eV per cell")
print(f"fully relaxed strain at Q = {Q_half} nm, zero field = "
      f"{100 * g * Q_half**2 / K:.4f} %")
for J, c, eta_half, excess, mode, tangent, barrier in rows:
    print(f"J = {J:.4f} nm ({J / J_usual:.3f} of usual):")
    print(f"  zero field: path curvature c = {c:.4f} nm^-2")
    print(f"  zero field: strain at Q = {Q_half} nm = {100 * eta_half:.4f} %")
    print(f"  energy above relaxed strain there = {1000 * excess:.4f} meV")
    print(f"  in field: unstable eigenvalue = {mode:.3f} eV/nm^2")
    print(f"  in field: saddle tangent d(eta)/dQ = {tangent:.5f} nm^-1")
    print(f"  in field: barrier from string = {barrier:.5f} eV per cell")
print(f"biquadratic coupling: largest path strain = {largest_strain:.1e}")
print(f"branching model: d of well, weight 2 = {well_d[0]:.4f}")
print(f"branching model: d of well, weight 1/2 = {well_d[1]:.4f}")
print(f"branching model: minimax barriers = {branch_barriers[0]:.3f}, "
      f"{branch_barriers[1]:.3f} (saddle {saddle_height:.3f})")
print(f"thermal energy at {temperature:.0f} K = {kT:.4f} eV")
print(f"thermal strain spread of one cell = {100 * strain_spread:.2f} %")
print(f"tunnelling crossover temperature = {T_cross:.0f} K")
print(f"uniform switching field = {switch_MVcm:.1f} MV/cm")
print(f"breakdown field, rough input = {breakdown_MVcm:.0f} MV/cm")
print(f"screening length = {screening} nm, film = {thickness:.0f} nm")
print(f"depolarizing field = {depolarizing:.2f} MV/cm")
print(f"barrier with strain clamped at zero = {barrier_clamped:.5f} eV")
print(f"cells in a 10 nm spherical grain = {grain_cells:.0f}")
print(f"coherent barrier of that grain = {grain_cells * barrier_zero:.0f} eV")
print("all assertions hold")
```

It prints:

```
A = 160 eV/nm^2, B = 17000 eV/nm^4, g = 330 eV/nm^2
modulus = 200 GPa, cell volume = 0.134 nm^3
atoms per cell = 12, K = 167.27 eV
effective oxygen charge = 2.5 e
usual strain length J = 0.7743 nm
zero field: Q at minimum = 0.10096 nm
zero field: displacement per oxygen = 0.05048 nm
zero field: strain at minimum = 2.011 %
polarization at minimum = 60.4 uC/cm2
zero-field barrier, formula = 0.40770 eV per cell
zero-field barrier, flooding = 0.40770 eV per cell
applied field = 1.0 MV/cm, f = 0.50 eV/nm
saddle in field: Q = -0.003128 nm, strain = 1.930e-05
barrier in field, saddle = 0.35840 eV per cell
barrier in field, flooding = 0.35840 eV per cell
fully relaxed strain at Q = 0.05 nm, zero field = 0.4932 %
J = 0.2581 nm (0.333 of usual):
  zero field: path curvature c = 1.7498 nm^-2
  zero field: strain at Q = 0.05 nm = 0.4490 %
  energy above relaxed strain there = 0.0164 meV
  in field: unstable eigenvalue = -159.538 eV/nm^2
  in field: saddle tangent d(eta)/dQ = -0.01160 nm^-1
  in field: barrier from string = 0.35840 eV per cell
J = 0.7743 nm (1.000 of usual):
  zero field: path curvature c = 0.9189 nm^-2
  zero field: strain at Q = 0.05 nm = 0.2534 %
  energy above relaxed strain there = 0.4811 meV
  in field: unstable eigenvalue = -159.530 eV/nm^2
  in field: saddle tangent d(eta)/dQ = -0.00785 nm^-1
  in field: barrier from string = 0.35840 eV per cell
J = 2.3228 nm (3.000 of usual):
  zero field: path curvature c = 0.1742 nm^-2
  zero field: strain at Q = 0.05 nm = 0.0502 %
  energy above relaxed strain there = 1.6414 meV
  in field: unstable eigenvalue = -159.518 eV/nm^2
  in field: saddle tangent d(eta)/dQ = -0.00201 nm^-1
  in field: barrier from string = 0.35840 eV per cell
biquadratic coupling: largest path strain = 4.4e-28
branching model: d of well, weight 2 = -0.5156
branching model: d of well, weight 1/2 = 0.5156
branching model: minimax barriers = 1.000, 1.000 (saddle 1.000)
thermal energy at 358 K = 0.0309 eV
thermal strain spread of one cell = 1.36 %
tunnelling crossover temperature = 38 K
uniform switching field = 12.4 MV/cm
breakdown field, rough input = 5 MV/cm
screening length = 0.01 nm, film = 10 nm
depolarizing field = 1.36 MV/cm
barrier with strain clamped at zero = 0.37647 eV
cells in a 10 nm spherical grain = 3907
coherent barrier of that grain = 1593 eV
all assertions hold
```
